# Why Kinematic Step Waves Form Shocks Without a Linear Bunching Instability: test program

```python
# RESULT UNDER TEST: a step velocity depending only on local step density gives
# neutral infinitesimal modes, yet finite density waves steepen into shocks.
# rho: step density (1/nm); l=1/rho: terrace width; f(l): step velocity;
# q=rho*f(1/rho): step flux; c=dq/drho: wave speed; a: relative modulation.
# Steps advance to +x, onto the lower terrace in front of them.
# R: net supply (monolayer/s); xs: adatom diffusion length before evaporation.
# An edge barrier is described by a length d; d=0 means symmetric attachment.
import numpy as np
from scipy.constants import k as k_B, e as e_charge
from scipy.integrate import solve_bvp, quad
from scipy.special import jv

R, xs, l0 = 0.5, 100.0, 200.0
N, a = 64, 0.2
rho0 = 1 / l0


def f(l):
    return 2 * R * xs * np.tanh(l / (2 * xs))


def f1(l):
    return R / np.cosh(l / (2 * xs))**2


def f2(l, length=xs):
    y = l / (2 * length)
    return -R / length * np.tanh(y) / np.cosh(y)**2


def q(rho):
    return rho * f(1 / rho)


def c(rho):
    return f(1 / rho) - f1(1 / rho) / rho


def edge_fluxes(w, d):
    """Flux to the step behind the terrace and to the step ahead of it."""
    y, r = w / xs, d / xs
    b = (r*np.sinh(y) + np.cosh(y) - 1) / (r*np.cosh(y) + np.sinh(y))
    return R * xs * b, R * xs * (np.sinh(y) - b * np.cosh(y))


# Terrace diffusion solved directly, without and with an edge barrier.
grid = np.linspace(0, l0 / xs, 101)
for r in (0.0, 0.5):
    sol = solve_bvp(lambda s, y: np.vstack((y[1], y[0] - 1)),
                    lambda ya, yb: np.array([ya[0], yb[0] + r * yb[1]]),
                    grid, np.zeros((2, grid.size)), tol=1e-8)
    assert sol.success
    direct = R * xs * np.array([sol.y[1, 0], -sol.y[1, -1]])
    assert np.allclose(direct, edge_fluxes(l0, r * xs), rtol=1e-6)
    if r == 0:
        assert abs(direct.sum() / f(l0) - 1) < 1e-6

# Wave speed and flux curvature from finite differences of the flux.
h = 1e-4 * rho0
assert abs((q(rho0+h) - q(rho0-h)) / (2*h) / c(rho0) - 1) < 1e-6
q2 = l0**3 * f2(l0)
assert abs((c(rho0+h) - c(rho0-h)) / (2*h) / q2 - 1) < 1e-6


# Discrete steps on a periodic vicinal surface.
def symmetric(w):
    g = R * xs * np.tanh(w / (2 * xs))
    return g, g


def front_only(w):
    return R * xs * np.tanh(w / xs), np.zeros_like(w)


def make_velocity(n, length, law):
    ahead, behind = (np.arange(n) + 1) % n, (np.arange(n) - 1) % n
    wrap = np.zeros(n)
    wrap[-1] = length

    def widths(x):
        return x[ahead] - x + wrap

    def velocity(x):
        from_front, from_behind = law(widths(x))
        return from_front + from_behind[behind]
    return widths, velocity


def evolve(x, length, law, duration, dt_max, every=1):
    widths, v = make_velocity(x.size, length, law)
    count = int(np.ceil(duration / dt_max))
    dt = duration / count
    x = x.copy()
    history = [widths(x)]
    for i in range(count):
        k1 = v(x)
        k2 = v(x + 0.5 * dt * k1)
        k3 = v(x + 0.5 * dt * k2)
        k4 = v(x + dt * k3)
        x += dt / 6 * (k1 + 2*k2 + 2*k3 + k4)
        if (i + 1) % every == 0 or i == count - 1:
            history.append(widths(x))
    return x, np.array(history)


# Linear growth rates from a numerically differentiated 16-step train.
n_ring, d_strong = 16, 50.0
phases = 2 * np.pi * np.arange(n_ring) / n_ring


def ring_eigenvalues(law):
    _, v = make_velocity(n_ring, n_ring * l0, law)
    x = l0 * np.arange(n_ring)
    step = 0.01
    jac = np.array([(v(x + step*u) - v(x - step*u)) / (2*step)
                    for u in np.eye(n_ring)]).T
    return np.linalg.eigvals(jac)


def asymmetry(d):
    """Front response minus rear response, in closed form."""
    y, r = l0 / xs, d / xs
    return R * r**2 / (np.sinh(y) + r * np.cosh(y))**2


eig_sym = ring_eigenvalues(symmetric)
eig_normal = ring_eigenvalues(lambda w: edge_fluxes(w, d_strong))
eig_reverse = ring_eigenvalues(lambda w: edge_fluxes(w, d_strong)[::-1])
assert np.max(np.abs(eig_sym.real)) < 1e-7
assert np.allclose(np.sort(eig_sym.imag),
                   np.sort(f1(l0) * np.sin(phases)), atol=1e-6)
predicted = -asymmetry(d_strong) * (1 - np.cos(phases))
assert np.allclose(np.sort(eig_normal.real), np.sort(predicted), atol=1e-6)
assert np.allclose(np.sort(eig_reverse.real), np.sort(-predicted), atol=1e-6)
growth_formula = 2 * asymmetry(d_strong)
assert eig_normal.real.max() < 1e-7
assert abs(eig_reverse.real.max() / growth_formula - 1) < 1e-3


# Continuum solution by following points of constant density.
def initial_density(x, amp, length):
    return rho0 * (1 + amp * np.cos(2 * np.pi * x / length))


def first_crossing(amp, length):
    x = np.linspace(0, length, 40001)
    speed_change = np.diff(c(initial_density(x, amp, length)))
    return 1 / np.max(-speed_change / np.diff(x))


def continuum_density(x, t, amp, length):
    start = np.linspace(0, length, 40001)
    rho = initial_density(start, amp, length)
    moved = start + c(rho) * t
    assert np.all(np.diff(moved) > 0)
    return np.interp((x - moved[0]) % length + moved[0], moved, rho)


def break_estimate(amp, length):
    return length / (2 * np.pi * abs(q2) * amp * rho0)


length = N * l0
t_break = first_crossing(a, length)
t_estimate = break_estimate(a, length)
assert abs(first_crossing(0.002, length)
           / break_estimate(0.002, length) - 1) < 0.01

# Harmonic transfer and conserved variance before breaking.
amp_test, tau = 0.005, 0.6
x_uniform = np.arange(4096) * length / 4096
rho_test = continuum_density(x_uniform, tau * break_estimate(amp_test, length),
                             amp_test, length)
harmonics = 2 * np.abs(np.fft.rfft(rho_test / rho0 - 1))[1:4] / 4096 / amp_test
orders = np.arange(1, 4)
bessel = 2 * jv(orders, orders * tau) / (orders * tau)
assert np.allclose(harmonics, bessel, atol=0.01)
rho_finite = continuum_density(x_uniform, tau * t_break, a, length)
variance_ratio = np.mean((rho_finite / rho0 - 1)**2) / (a**2 / 2)
assert abs(variance_ratio - 1) < 1e-4


# Discrete steps against the continuum before breaking.
def place_steps(n, amp):
    size = n * l0
    x = np.linspace(0, size, 200001)
    number = rho0 * (x + amp * size / (2*np.pi) * np.sin(2*np.pi*x/size))
    return np.interp(np.arange(n), number, x)


def mismatch(n):
    size = n * l0
    t = tau * first_crossing(a, size)
    x, hist = evolve(place_steps(n, a), size, symmetric, t, 0.25, 10000)
    w = hist[-1]
    expected = continuum_density(x + w / 2, t, a, size)
    return np.max(np.abs(1 / w - expected)) / rho0


error_64, error_128 = mismatch(64), mismatch(128)
assert error_64 < 0.02 and error_64 / error_128 > 2.5

# Beyond breaking: conserved convex sum, local overshoot, weak-wave contrast.
_, hist = evolve(place_steps(N, a), length, symmetric, 2*t_break, 0.25)


def convex_excess(w):
    potential = 2 * R * xs**2 * np.log(np.cosh(w / (2*xs)))
    base = 2 * R * xs**2 * np.log(np.cosh(l0 / (2*xs)))
    return np.sum(potential - base - (w - l0) * f(l0) / 2, axis=1)


excess = convex_excess(hist)
excess_drift = np.max(np.abs(excess / excess[0] - 1))
assert excess_drift < 1e-5
density_start, density_peak = 1 / hist[0].min(), 1 / hist.min()
assert density_peak > 1.02 * density_start


def steepening(history):
    jumps = np.max(np.abs(history - np.roll(history, 1, axis=1)), axis=1)
    return jumps.max() / jumps[0]


a_weak = 0.001
t_weak = first_crossing(a_weak, length)
_, weak = evolve(place_steps(N, a_weak), length, symmetric,
                 2 * t_weak, 2.0, 50)
steep_strong, steep_weak = steepening(hist), steepening(weak)
assert steep_strong > 3 and steep_weak < 1.6
_, one_sided = evolve(place_steps(N, a), length, front_only, 2*t_break, 0.25)
assert one_sided.min() >= one_sided[0].min() - 1e-7

# A sparse-to-dense jump in a conservative finite-volume calculation.
low, high, box, cells = 0.7 * rho0, 1.3 * rho0, 20000.0, 2000
dx = box / cells
x = (np.arange(cells) + 0.5) * dx
rho = np.interp(x / box, [0, 0.4, 0.400001, 0.7, 0.9, 1],
                [low, low, high, high, low, low])
shock_speed = (q(high) - q(low)) / (high - low)
loss_formula = (quad(q, low, high)[0]
                - 0.5 * (q(low) + q(high)) * (high - low))
steps = int(np.ceil(200 * c(low) / (0.9 * dx)))
dt = 200 / steps
first = steps // 4


def shock_position(density):
    mid, nxt = (low + high) / 2, np.roll(density, -1)
    i = np.flatnonzero((density <= mid) & (nxt > mid))
    assert i.size == 1
    i = i[0]
    return x[i] + dx * (mid - density[i]) / (nxt[i] - density[i])


for i in range(steps):
    if i == first:
        early_energy = np.sum(rho**2) * dx / 2
        early_position = shock_position(rho)
    flux = q(rho)
    rho = rho - dt / dx * (flux - np.roll(flux, 1))
    assert rho.max() <= high + 1e-12 and rho.min() >= low - 1e-12
elapsed = (steps - first) * dt
speed_measured = (shock_position(rho) - early_position) / elapsed
loss_measured = (early_energy - np.sum(rho**2) * dx / 2) / elapsed
assert abs(speed_measured / shock_speed - 1) < 0.01
# The spreading side adds a small first-order mesh dissipation.
assert abs(loss_measured / loss_formula - 1) < 0.04
assert f(1/low) > shock_speed and f(1/high) > shock_speed

# Neglected effects for the same surface, using rough parameters.
temperature, barrier, atom = 1400.0, 0.02, 0.3
diffusivity, evaporation, repulsion = 1e9, 0.1, 0.05
kT = k_B * temperature / e_charge
barrier_length = atom * np.expm1(barrier / kT)
barrier_exponent = 2 * asymmetry(barrier_length) * t_break
peclet = f(l0) * l0 / diffusivity
lag_exponent = 2 * f1(l0) * peclet * t_break
coverage = R * xs**2 / diffusivity * (1 - 1 / np.cosh(l0 / (2*xs)))
phi = 2 * np.pi / N
dispersion_phase = f1(l0) * (phi - np.sin(phi)) * t_break
dispersion_ratio = f1(l0) * phi**2 / 6 / (a * l0 * abs(f2(l0)))

# Alternating step displacement: repulsive restoring rate and direct checks.
stiffness = 24 * repulsion / l0**4


def pair_energy(u):
    return repulsion / (l0 - 2*u)**2 + repulsion / (l0 + 2*u)**2


u = 0.005 * l0
stiffness_direct = (pair_energy(u) + pair_energy(-u)
                    - 2 * pair_energy(0)) / (2 * u**2)
assert abs(stiffness_direct / stiffness - 1) < 0.001
sol = solve_bvp(lambda s, y: np.vstack((y[1], y[0])),
                lambda ya, yb: np.array([ya[0] - 1, yb[0] + 1]),
                grid, np.zeros((2, grid.size)), tol=1e-8)
assert sol.success
coth = 1 / np.tanh(l0 / (2*xs))
assert abs(-sol.y[1, 0] / coth - 1) < 1e-6
repulsion_exponent = (2 * evaporation * xs * coth * stiffness
                      * atom**2 / kT * t_break)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Net supply R", R, "monolayer/s")
show("Diffusion length xs", xs, "nm")
show("Mean terrace width", l0, "nm")
show("Steps per wavelength", N)
show("Wavelength", length / 1000, "um")
show("Relative density modulation a", a)
show("Mean step velocity f", f(l0), "nm/s")
show("Velocity slope f'", f1(l0), "1/s")
show("Kinematic wave speed c", c(rho0), "nm/s")
show("Flux curvature q''", q2, "nm^2/s")
show("l|f''| at xs=100 nm", l0 * abs(f2(l0)), "1/s")
show("l|f''| at xs=1000 nm", l0 * abs(f2(l0, 1000.0)), "1/s")
show("Breaking time, small-a formula", t_estimate, "s")
show("Breaking time, first crossing", t_break, "s")
show("Net supply until breaking", R * t_break, "monolayers")
show("Breaking time for a=0.001", t_weak, "s")
show("Harmonic test: modulation a", amp_test)
show("Harmonic test: time/breaking time", tau)
for order, number, formula in zip(orders, harmonics, bessel):
    print(f"Harmonic {order}, computed / Bessel: {number:.4f} / {formula:.4f}")
show("Variance ratio at 0.6 breaking time, a=0.2", variance_ratio, digits=7)
show("Symmetric train: largest |Re s|", np.abs(eig_sym.real).max(), "1/s", 2)
show("Strong barrier length", d_strong, "nm")
show("Strong barrier: fastest damping", -eig_normal.real.min(), "1/s")
show("Reversed barrier: fastest growth", eig_reverse.real.max(), "1/s")
show("Reversed barrier: growth from formula", growth_formula, "1/s")
show("Step-continuum density error, 64 steps", 100 * error_64, "%", 3)
show("Step-continuum density error, 128 steps", 100 * error_128, "%", 3)
show("Initial peak density / mean", density_start / rho0)
show("Peak density / mean up to 2 breaking times", density_peak / rho0)
show("Relative drift of conserved convex sum", excess_drift, digits=2)
show("Largest steepening factor, a=0.2", steep_strong, digits=4)
show("Largest steepening factor, a=0.001", steep_weak, digits=4)
show("Dispersion/steepening ratio, a=0.2", dispersion_ratio, digits=3)
show("Dispersion/steepening ratio, a=0.001", dispersion_ratio*a/a_weak, "", 3)
print(f"Shock terrace widths, behind / ahead: {1/low:.2f} / {1/high:.2f} nm")
print(f"Step speeds, behind / ahead: {f(1/low):.2f} / {f(1/high):.2f} nm/s")
print(f"Wave speeds, behind / ahead: {c(low):.2f} / {c(high):.2f} nm/s")
print(f"Shock speed, formula / computed: {shock_speed:.3f} / "
      f"{speed_measured:.3f} nm/s")
print(f"Loss of integral rho^2/2, formula / computed: {loss_formula:.4e} / "
      f"{loss_measured:.4e} 1/(nm s)")
show("Rough temperature", temperature, "K")
show("Rough edge barrier", barrier, "eV")
show("Rough atomic spacing", atom, "nm")
show("Rough adatom diffusivity", diffusivity, "nm^2/s")
show("Rough equilibrium evaporation", evaporation, "monolayer/s")
show("Rough step repulsion coefficient", repulsion, "eV nm")
show("Small-barrier length", barrier_length, "nm", 3)
show("Largest barrier damping exponent to breaking", barrier_exponent, "", 3)
show("Largest repulsion damping exponent to breaking",
     repulsion_exponent, "", 3)
show("Peclet number v*l/D", peclet, digits=3)
show("Adatom-lag exponent, order of magnitude", lag_exponent, digits=1)
show("Peak excess adatom coverage", coverage, "monolayer", 3)
show("Fundamental dispersion phase at breaking", dispersion_phase, "rad", 3)
print("finished without a failed check")
```

Running it gives:

```
Net supply R: 0.5 monolayer/s
Diffusion length xs: 100 nm
Mean terrace width: 200 nm
Steps per wavelength: 64
Wavelength: 12.8 um
Relative density modulation a: 0.2
Mean step velocity f: 76.159 nm/s
Velocity slope f': 0.20999 1/s
Kinematic wave speed c: 34.162 nm/s
Flux curvature q'': -12794 nm^2/s
l|f''| at xs=100 nm: 0.31985 1/s
l|f''| at xs=1000 nm: 0.0098678 1/s
Breaking time, small-a formula: 159.23 s
Breaking time, first crossing: 147.89 s
Net supply until breaking: 73.943 monolayers
Breaking time for a=0.001: 31846 s
Harmonic test: modulation a: 0.005
Harmonic test: time/breaking time: 0.6
Harmonic 1, computed / Bessel: 0.9557 / 0.9557
Harmonic 2, computed / Bessel: 0.2656 / 0.2656
Harmonic 3, computed / Bessel: 0.1098 / 0.1098
Variance ratio at 0.6 breaking time, a=0.2: 1
Symmetric train: largest |Re s|: 2.1e-13 1/s
Strong barrier length: 50 nm
Strong barrier: fastest damping: 0.0082406 1/s
Reversed barrier: fastest growth: 0.0082406 1/s
Reversed barrier: growth from formula: 0.0082406 1/s
Step-continuum density error, 64 steps: 0.79 %
Step-continuum density error, 128 steps: 0.207 %
Initial peak density / mean: 1.1998
Peak density / mean up to 2 breaking times: 1.7172
Relative drift of conserved convex sum: 6e-08
Largest steepening factor, a=0.2: 12.54
Largest steepening factor, a=0.001: 1.188
Dispersion/steepening ratio, a=0.2: 0.00527
Dispersion/steepening ratio, a=0.001: 1.05
Shock terrace widths, behind / ahead: 285.71 / 153.85 nm
Step speeds, behind / ahead: 89.14 / 64.65 nm/s
Wave speeds, behind / ahead: 59.79 / 19.87 nm/s
Shock speed, formula / computed: 36.078 / 36.078 nm/s
Loss of integral rho^2/2, formula / computed: 2.9516e-05 / 2.9595e-05 1/(nm s)
Rough temperature: 1400 K
Rough edge barrier: 0.02 eV
Rough atomic spacing: 0.3 nm
Rough adatom diffusivity: 1e+09 nm^2/s
Rough equilibrium evaporation: 0.1 monolayer/s
Rough step repulsion coefficient: 0.05 eV nm
Small-barrier length: 0.0541 nm
Largest barrier damping exponent to breaking: 3.29e-06
Largest repulsion damping exponent to breaking: 2.17e-06
Peclet number v*l/D: 1.52e-05
Adatom-lag exponent, order of magnitude: 0.0009
Peak excess adatom coverage: 1.76e-06 monolayer
Fundamental dispersion phase at breaking: 0.0049 rad
finished without a failed check
```
